# Logarithmic Displacement of a Tagged Atom Driven by One Vacancy: verification in Python

```python
"""
Result under test: one vacancy walks on an infinite square lattice of spacing a
and swaps places with a random neighbour at each step. The mean-square
displacement of a tagged atom after n vacancy steps is
    <R^2> = a^2/(pi(pi-1)) * [ln(8 n) + gamma - pi*b] + O(a^2 ln(n)/n),
gamma = Euler's constant, b = G(0)-G(r0) at z->1 for the vacancy's starting
site r0 relative to the atom (b = 1 for a neighbour, 4/pi for a diagonal
neighbour). G(r;z) = sum_n z^n p_n(r) is the generating function of the free
walk. In continuous time n becomes Gamma*t, Gamma = total vacancy hop rate.
Lengths in the tests are in units of a.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.signal import fftconvolve
from scipy.sparse import lil_matrix, identity
from scipy.sparse.linalg import spsolve
from scipy.special import ellipk, ellipkm1, erfc
from scipy.stats import poisson

PI = np.pi
EULER = np.euler_gamma
NEIGHBOURS = ((1, 0), (-1, 0), (0, 1), (0, -1))


def propagate(start, steps, half, ease=1.0):
    """Exact moments from the hopping rule, in the frame of the atom.
    Fields: probability and mean atom displacement (x, y) per vacancy site.
    ease = exchange rate of the tagged atom relative to the other atoms."""
    size = 2 * half + 1
    field = np.zeros((3, size, size))
    field[0, half + start[0], half + start[1]] = 1.0
    msd = np.zeros(steps + 1)
    swaps = np.zeros(steps + 1)
    for n in range(1, steps + 1):
        new = np.zeros_like(field)
        new[:, 1:, :] += field[:, :-1, :]
        new[:, :-1, :] += field[:, 1:, :]
        new[:, :, 1:] += field[:, :, :-1]
        new[:, :, :-1] += field[:, :, 1:]
        new *= 0.25
        new[:, half, half] = 0.0
        gain = 0.0
        count = 0.0
        for rx, ry in NEIGHBOURS:
            p, mx, my = 0.25 * field[:, half + rx, half + ry]
            # refused exchange: the vacancy stays where it is
            new[:, half + rx, half + ry] += (1 - ease) * np.array([p, mx, my])
            # exchange: atom moves by r, vacancy is then at -r from the atom
            moved = np.array([p, mx + rx * p, my + ry * p])
            new[:, half - rx, half - ry] += ease * moved
            gain += ease * (p + 2 * (rx * mx + ry * my))
            count += ease * p
        msd[n] = msd[n - 1] + gain
        swaps[n] = swaps[n - 1] + count
        field = new
    return msd, swaps


def series_divide(num, den):
    """Power-series quotient num/den."""
    size = len(num)
    rev = den[::-1].copy()
    out = np.zeros(size)
    for k in range(size):
        out[k] = (num[k] - rev[size - 1 - k:size - 1] @ out[:k]) / den[0]
    return out


def asymptotic(n, b):
    return (np.log(8 * n) + EULER - PI * b) / (PI * (PI - 1))


# ---- coefficients of the exact generating function -------------------------
SIZE = 20001
half_steps = np.arange(SIZE // 2 + 2)
ratio = np.ones(len(half_steps))
ratio[1:] = ((2 * half_steps[1:] - 1) / (2 * half_steps[1:])) ** 2
p_origin = np.zeros(2 * len(half_steps))
p_origin[::2] = np.cumprod(ratio)
m_of_n = np.arange(SIZE) // 2
p_zero = p_origin[:SIZE]
p_near = p_origin[1:SIZE + 1]                     # site (1,0)
p_diag = p_zero * m_of_n / (m_of_n + 1)           # site (1,1)
p_two = p_zero * (m_of_n / (m_of_n + 1)) ** 2     # site (2,0)
cosine = np.zeros(SIZE)
cosine[1:] = -0.25 * (p_zero - p_two)[:-1]
one = np.zeros(SIZE)
one[0] = 1.0
corr_series = series_divide(one + cosine, one - cosine)
den = p_origin[:SIZE] - p_origin[1:SIZE + 1]


def msd_series(p_start):
    visits = series_divide(p_start, den)
    return np.cumsum(fftconvolve(visits, corr_series)[:SIZE])


series_near = msd_series(p_near)
series_diag = msd_series(p_diag)

# ---- test: hopping rule against the exact generating function --------------
STEPS = 1500
direct, swaps = propagate((1, 0), STEPS, 150)
direct_diag, _ = propagate((1, 1), 400, 90)
dev_near = np.max(np.abs(direct - series_near[:STEPS + 1]))
dev_diag = np.max(np.abs(direct_diag - series_diag[:401]))
assert dev_near < 1e-9 and dev_diag < 1e-9

# ---- test: lattice Green function and its logarithm ------------------------
z = 0.99
assert abs(np.sum(p_zero * z ** np.arange(SIZE)) - 2 / PI * ellipk(z * z)) < 1e-9
eps = 1e-6
green_near_one = 2 / PI * ellipkm1(eps * (2 - eps))
assert abs(green_near_one - np.log(8 / eps) / PI) < 1e-5


# ---- test: differences G(0)-G(r) at z=1 by quadrature ----------------------
def kernel_axis(x):
    def integrand(k):
        return 2 * (1 - np.cos(x * k)) / np.sqrt((2 - np.cos(k)) ** 2 - 1)
    return quad(integrand, 0, PI)[0] / PI


b_near, b_two = kernel_axis(1), kernel_axis(2)
b_diag = np.sum(p_zero - p_diag)                  # tail of order 1/SIZE
assert abs(b_near - 1) < 1e-7
assert abs(b_two - (4 - 8 / PI)) < 1e-7
assert abs(b_diag - 4 / PI) < 2e-4

# ---- test: mean cosine of successive jumps as limit of an absorbing box ----
BOX = 60
width = 2 * BOX + 1


def index(x, y):
    return (x + BOX) * width + y + BOX


hop = lil_matrix((width * width, width * width))
for x in range(-BOX, BOX + 1):
    for y in range(-BOX, BOX + 1):
        if (x, y) == (0, 0):
            continue
        for dx, dy in NEIGHBOURS:
            u, v = x + dx, y + dy
            if max(abs(u), abs(v)) <= BOX and (u, v) != (0, 0):
                hop[index(u, v), index(x, y)] = 0.25
source = np.zeros(width * width)
source[index(-1, 0)] = 1.0                        # atom has just moved by +x
visits = spsolve((identity(width * width) - hop).tocsc(), source)
cos_box = 0.25 * (visits[index(1, 0)] - visits[index(-1, 0)])
cos_exact = 2 / PI - 1
f_corr = (1 + cos_exact) / (1 - cos_exact)
assert abs(cos_box - cos_exact) < 2e-3            # finite box, order 1/BOX^2
assert abs(f_corr - 1 / (PI - 1)) < 1e-12

# ---- test: asymptotic law, its constant, and the number of exchanges -------
last = SIZE - 1
err_short = abs(direct[STEPS] - asymptotic(STEPS, 1))
err_long = abs(series_near[last] - asymptotic(last, 1))
err_diag = abs(series_diag[last] - asymptotic(last, 4 / PI))
assert err_short < 5e-3 and err_long < 6e-4 and err_diag < 1e-3
assert err_long < err_short / 5
swaps_law = (np.log(8 * STEPS) + EULER) / PI - 1
assert abs(swaps[STEPS] - swaps_law) < 5e-3

# ---- test: continuous time, Poisson number of steps ------------------------
MEAN_STEPS = 1200
weights = poisson.pmf(np.arange(STEPS + 1), MEAN_STEPS)
assert abs(weights.sum() - 1) < 1e-9
msd_poisson = weights @ direct
assert abs(msd_poisson - asymptotic(MEAN_STEPS, 1)) < 6e-3

# ---- worked example: vacancy in the top layer of Cu(001), rough inputs -----
a_nm, barrier, attempt, temp = 0.256, 0.40, 1e13, 300.0
formation, terrace_nm, extra_dive, barrier_err = 0.50, 100.0, 0.40, 0.05
kT = const.k * temp / const.e
rate = 4 * attempt * np.exp(-barrier / kT)
prefactor = a_nm ** 2 / (PI * (PI - 1))

print("TESTS (lengths in units of a)")
print(f"largest deviation, rule vs series, neighbour start: {dev_near:.1e} a^2")
print(f"largest deviation, rule vs series, diagonal start: {dev_diag:.1e} a^2")
print(f"G(0)-G(r), z=1: (1,0) {b_near:.6f}, (2,0) {b_two:.6f}")
print(f"G(0)-G(1,1), z=1: sum {b_diag:.5f}, 4/pi {4 / PI:.5f}")
print(f"forward minus backward return probability: box {cos_box:.5f}, 2/pi-1 {cos_exact:.5f}")
print(f"correlation factor 1/(pi-1): {f_corr:.5f}")
print(f"coefficient of the logarithm: {1 / (PI * (PI - 1)):.5f} a^2")
print(f"exchanges in {STEPS} steps: rule {swaps[STEPS]:.4f}, law {swaps_law:.4f}")
for n in (100, 1500, last):
    print(f"<R^2>, n={n}: series {series_near[n]:.5f}, "
          f"law {asymptotic(n, 1):.5f} a^2")
print(f"diagonal start, n={last}: series {series_diag[last]:.5f}, "
      f"law {asymptotic(last, 4 / PI):.5f} a^2")
print(f"Poisson steps, mean {MEAN_STEPS}: rule {msd_poisson:.5f}, "
      f"law {asymptotic(MEAN_STEPS, 1):.5f} a^2")

print("EXAMPLE: Cu(001) surface vacancy, rough typical inputs")
print(f"spacing {a_nm} nm, barrier {barrier:.2f} eV, attempt {attempt:.0e} Hz")
print(f"temperature {temp:.0f} K, kT {kT:.5f} eV")
print(f"formation energy {formation:.2f} eV, long strip terrace, width {terrace_nm:.0f} nm")
print(f"total vacancy hop rate: {rate:.3e} 1/s")
print(f"coefficient of the logarithm: {prefactor:.5f} nm^2")
print(f"growth per decade of time: {prefactor * np.log(10):.5f} nm^2")
for t in (1e-5, 1e-4, 1e-3):
    mean = rate * t
    w = poisson.pmf(np.arange(SIZE), mean)
    assert abs(w.sum() - 1) < 1e-9
    full = a_nm ** 2 * (w @ series_near)
    law = a_nm ** 2 * asymptotic(mean, 1)
    print(f"t={t * 1e3:.2f} ms: hops {mean:.1f}, <R^2> series {full:.5f}, "
          f"law {law:.5f} nm^2")
print(f"rms displacement at 1 ms (series): {np.sqrt(full):.4f} nm")
mean_swaps = (np.log(8 * mean) + EULER) / PI - 1
print(f"mean number of exchanges at 1 ms (law): {mean_swaps:.3f}")

# ---- size of what the model leaves out, at t = 1 ms ------------------------
print("NEGLECTED EFFECTS at 1 ms")
spread = a_nm * np.sqrt(mean / 2)
edge = 2 * erfc(terrace_nm / 2 / (np.sqrt(2) * spread))
escape = 2 * (terrace_nm / 2 / a_nm) ** 2 / rate
print(f"vacancy spread along one axis: {spread:.2f} nm")
print(f"estimated loss at terrace edges: {edge:.2e}")
print(f"mean time to reach a terrace edge: {escape * 1e3:.2f} ms")
density = np.exp(-formation / kT)
print(f"thermal vacancies per site: {density:.2e}")
print(f"exchanges with other vacancies: {density * mean:.2e}")
cross = brentq(lambda t: density * rate * t
               - ((np.log(8 * rate * t) + EULER) / PI - 1), 1e-3, 1e6)
print(f"time when they match the single vacancy (no edges): {cross:.0f} s")
dive = mean * np.exp(-extra_dive / kT)
print(f"hops to second layer, barrier {extra_dive:.2f} eV higher: {dive:.2e}")
shift = prefactor * barrier_err / kT
print(f"<R^2> shift for {barrier_err:.2f} eV barrier error: {shift:.4f} nm^2, "
      f"{100 * shift / full:.1f} %")
wigner = 1 + (const.h * attempt / (const.k * temp)) ** 2 / 24
print(f"leading tunnelling factor on hop rate (likely too high): {wigner:.3f}, "
      f"<R^2> shift {prefactor * np.log(wigner):.5f} nm^2")
ease = np.exp(-barrier_err / kT)
slow, _ = propagate((1, 0), 1000, 120, ease)
print(f"marker atom, exchange barrier {barrier_err:.2f} eV higher: "
      f"relative rate {ease:.3f}")
print(f"its <R^2> after 1000 vacancy attempts: {slow[1000]:.4f} a^2, "
      f"equal atom {direct[1000]:.4f} a^2")
print("OK")
```

Running it gives:

```
TESTS (lengths in units of a)
largest deviation, rule vs series, neighbour start: 1.3e-15 a^2
largest deviation, rule vs series, diagonal start: 5.6e-16 a^2
G(0)-G(r), z=1: (1,0) 1.000000, (2,0) 1.453521
G(0)-G(1,1), z=1: sum 1.27321, 4/pi 1.27324
forward minus backward return probability: box -0.36331, 2/pi-1 -0.36338
correlation factor 1/(pi-1): 0.46694
coefficient of the logarithm: 0.14863 a^2
exchanges in 1500 steps: rule 2.1749, law 2.1735
<R^2>, n=100: series 0.62853, law 0.61240 a^2
<R^2>, n=1500: series 1.01658, law 1.01490 a^2
<R^2>, n=20000: series 1.40007, law 1.39990 a^2
diagonal start, n=20000: series 1.27248, law 1.27231 a^2
Poisson steps, mean 1200: rule 0.98373, law 0.98174 a^2
EXAMPLE: Cu(001) surface vacancy, rough typical inputs
spacing 0.256 nm, barrier 0.40 eV, attempt 1e+13 Hz
temperature 300 K, kT 0.02585 eV
formation energy 0.50 eV, long strip terrace, width 100 nm
total vacancy hop rate: 7.627e+06 1/s
coefficient of the logarithm: 0.00974 nm^2
growth per decade of time: 0.02243 nm^2
t=0.01 ms: hops 76.3, <R^2> series 0.03877, law 0.03750 nm^2
t=0.10 ms: hops 762.7, <R^2> series 0.06012, law 0.05992 nm^2
t=1.00 ms: hops 7627.0, <R^2> series 0.08238, law 0.08235 nm^2
rms displacement at 1 ms (series): 0.2870 nm
mean number of exchanges at 1 ms (law): 2.691
NEGLECTED EFFECTS at 1 ms
vacancy spread along one axis: 15.81 nm
estimated loss at terrace edges: 3.13e-03
mean time to reach a terrace edge: 10.00 ms
thermal vacancies per site: 3.98e-09
exchanges with other vacancies: 3.04e-05
time when they match the single vacancy (no edges): 217 s
hops to second layer, barrier 0.40 eV higher: 1.45e-03
<R^2> shift for 0.05 eV barrier error: 0.0188 nm^2, 22.9 %
leading tunnelling factor on hop rate (likely too high): 1.107, <R^2> shift 0.00099 nm^2
marker atom, exchange barrier 0.05 eV higher: relative rate 0.145
its <R^2> after 1000 vacancy attempts: 0.2540 a^2, equal atom 0.9570 a^2
OK
```
